# Reciprocity between scattering angle and collision time delay

## Statement

Two particles of masses $M_1$ and $M_2$ collide elastically through a central potential $V(r)$ under classical, non-relativistic mechanics. Their relative motion is that of one particle of reduced mass $\mu=M_1M_2/(M_1+M_2)$, with centre-of-mass energy $E\equiv E_c>0$ and angular momentum $L>0$. The asymptotic speed is $v=\sqrt{2E/\mu}$, the asymptotic momentum is $P=\mu v$, and the impact parameter is $b=L/P$. The radial momentum has the magnitude

$$p_r=\sqrt{2\mu\,[E-V(r)]-L^2/r^2}. \tag{1}$$

Two premises are used.

1. **Decay.** The potential is smooth for $r>0$ and falls faster than $1/r$: for some $\eta$ with $0<\eta\le1$, and for every $n\ge0$, $d^nV/dr^n=O(r^{-1-\eta-n})$ at large $r$.
2. **Simple turning point.** The function $p_r^2$ has an outermost zero $r_0>0$, and its slope there is not zero. By the implicit function theorem, $r_0$ then depends smoothly on $E$ and $L$.

The scattering angle $\Theta$ is $\pi$ minus the total polar angle swept by the relative position vector. It is positive for repulsion and is not reduced modulo $2\pi$. Let $T(R)$ be the full time, inward and outward, spent at separations below $R$. A free particle with the same $E$ and $L$ spends the time $2\sqrt{R^2-b^2}/v$ there. The time delay is

$$\Delta t=\lim_{R\to\infty}\left[T(R)-\frac{2\sqrt{R^2-b^2}}{v}\right]. \tag{2}$$

**Theorem.** Under these premises

$$\boxed{\left(\frac{\partial\,\Delta t}{\partial L}\right)_{E}=\left(\frac{\partial\Theta}{\partial E}\right)_{L}} \tag{3}$$

**Corollaries.** In terms of the impact parameter,

$$\left(\frac{\partial\,\Delta t}{\partial b}\right)_E=P\left(\frac{\partial\Theta}{\partial E}\right)_b-\frac bv\left(\frac{\partial\Theta}{\partial b}\right)_E. \tag{4}$$

If premise 2 holds for every angular momentum from $L$ upward, the scattering angle determines the delay:

$$\Delta t(E,L)=-\int_L^\infty\left(\frac{\partial\Theta}{\partial E}\right)_{L'}dL'. \tag{5}$$

Below, $\partial_E$ is taken at fixed $L$ and $\partial_L$ at fixed $E$.

## First derivation: the radial action

**Angle and time as integrals.** The radial speed is $p_r/\mu$ and the angular speed is $L/(\mu r^2)$. The inward and outward branches contribute equally, so

$$\Theta=\pi-2\int_{r_0}^\infty\frac{L\,dr}{r^2p_r},\qquad T(R)=2\int_{r_0}^R\frac{\mu\,dr}{p_r}. \tag{6}$$

**The action.** Let $\bar p_r=P\sqrt{1-b^2/r^2}$ be the radial momentum of the free particle. Define

$$W_R(E,L)=2\int_{r_0}^R p_r\,dr-2\int_b^R\bar p_r\,dr .$$

At large $r$ the difference $p_r-\bar p_r=-2\mu V/(p_r+\bar p_r)$ is $O(r^{-1-\eta})$. The limit $W=\lim_{R\to\infty}W_R$ therefore exists.

**First derivatives.** The lower limits move with $E$ and $L$, but they contribute nothing, because each integrand vanishes at its own lower limit. Equation (1) gives $\partial_Ep_r=\mu/p_r$ and $\partial_Lp_r=-L/(r^2p_r)$. At a simple zero of $p_r^2$ these have integrable inverse-square-root singularities. Evaluating the free-particle integrals gives

$$\partial_EW_R=T(R)-\frac{2\sqrt{R^2-b^2}}{v},$$

$$\partial_LW_R=-2\int_{r_0}^R\frac{L\,dr}{r^2p_r}+2\arccos\frac bR .$$

By premise 1 both expressions converge as $R\to\infty$, uniformly in a neighbourhood of $(E,L)$. The limit and the derivatives can thus be interchanged. Since $2\arccos(b/R)\to\pi$,

$$\partial_EW=\Delta t,\qquad \partial_LW=\Theta. \tag{7}$$

**Second derivatives.** To differentiate again, fix the limits of integration by putting $r=r_0/\cos\varphi$. The turning-point condition $L^2=2\mu r_0^2[E-V(r_0)]$ turns (1) into $p_r=P\sqrt G\,\sin\varphi$, where

$$G=1+\frac{r_0^2V(r_0)-r^2V(r)}{E\,(r^2-r_0^2)}. \tag{8}$$

In the action and time integrals, add and subtract the integrand with $G=1$, whose integral is elementary. Because $\sqrt{R^2-r_0^2}-\sqrt{R^2-b^2}\to0$, the results are

$$W=2Pr_0\int_0^{\pi/2}\left(\sqrt G-1\right)\tan^2\varphi\,d\varphi-\pi P\,(r_0-b), \tag{9}$$

$$\Theta=\pi-\frac{2b}{r_0}\int_0^{\pi/2}\frac{d\varphi}{\sqrt G},\qquad 
\Delta t=\frac{2r_0}{v}\int_0^{\pi/2}\left(\frac1{\sqrt G}-1\right)\frac{d\varphi}{\cos^2\varphi}. \tag{10}$$

The fraction in (8) is a difference quotient of a smooth function, so $G$ is smooth at $\varphi=0$. Premise 2 makes $G$ positive there and over the rest of the interval. Near $\varphi=\pi/2$, the quantity $G-1$ and its derivatives with respect to $E$ and $L$ are $O(\cos^{1+\eta}\varphi)$. The integrand of (9) and its derivatives are consequently bounded by a multiple of the integrable function $\cos^{\eta-1}\varphi$.

Hence $W$ has continuous second derivatives. Schwarz's theorem gives $\partial_L\partial_EW=\partial_E\partial_LW$, which by (7) is (3). ∎

## Second derivation: an invariant of neighbouring trajectories

**The family of motions.** Let $\mathbf r(t;E,L)$ solve $\mu\ddot{\mathbf r}=-\nabla V$ in the $xy$ plane, with the incoming asymptote $\mathbf r=vt\,\hat{\mathbf x}+b\,\hat{\mathbf y}$. Write $\mathbf p=\mu\dot{\mathbf r}$. The polar angle starts at $\pi$ and decreases, so its final value is $\Theta$.

**A conserved quantity.** The vectors $\mathbf u=\partial_E\mathbf r$ and $\mathbf w=\partial_L\mathbf r$ are taken at fixed $t$. Differentiating the equation of motion gives

$$\mu\ddot{\mathbf u}=-H\mathbf u,\qquad \mu\ddot{\mathbf w}=-H\mathbf w,$$

where $H_{ij}=\partial^2V/\partial x_i\partial x_j$ is evaluated on the trajectory. Define

$$\Omega=\partial_E\mathbf p\cdot\partial_L\mathbf r-\partial_E\mathbf r\cdot\partial_L\mathbf p=\mu\,(\dot{\mathbf u}\cdot\mathbf w-\mathbf u\cdot\dot{\mathbf w}). \tag{11}$$

Since $H$ is symmetric,

$$\dot\Omega=-(H\mathbf u)\cdot\mathbf w+\mathbf u\cdot(H\mathbf w)=0 .$$

**Passage to the asymptotes.** By premise 2 the particle turns once and escapes. By premise 1 the force is $O(|t|^{-2-\eta})$ at large $|t|$, and $H=O(|t|^{-3-\eta})$. There the equation of motion, integrated twice from infinity, defines a contraction mapping. The motion and its asymptotes thus determine each other and depend smoothly on $E$ and $L$.

The momentum differs from its asymptotic value by $O(|t|^{-1-\eta})$, and the position differs from the asymptote by $O(|t|^{-\eta})$. The same orders hold for their derivatives with respect to $E$ and $L$, because $\mathbf u$ and $\mathbf w$ grow at most linearly in $t$. Replacing the trajectory by its asymptote in (11) therefore changes $\Omega$ by $O(|t|^{-\eta})$, which tends to zero.

**Value on a straight line.** Conservation of energy and angular momentum gives both asymptotes the form

$$\mathbf r=s\,\mathbf e+b\,\mathbf n,\qquad \mathbf p=P\,\mathbf e,\qquad s=v\,(t-t_0).$$

Here $\mathbf e=(\cos\chi,\sin\chi)$ and $\mathbf n=(-\sin\chi,\cos\chi)$. The direction $\chi$ and the time $t_0$ of closest approach along the line are functions of $E$ and $L$. Use $d\mathbf e/d\chi=\mathbf n$ and $d\mathbf n/d\chi=-\mathbf e$, together with $\partial_EP=1/v$, $\partial_Lb=1/P$ and $\partial_Eb=-b/(Pv)$. Then

$$\partial_E\mathbf p=\frac{\mathbf e}{v}+P\,\partial_E\chi\;\mathbf n,\qquad \partial_L\mathbf p=P\,\partial_L\chi\;\mathbf n,$$

$$\partial_L\mathbf r=-(v\,\partial_Lt_0+b\,\partial_L\chi)\,\mathbf e+\left(s\,\partial_L\chi+\frac1P\right)\mathbf n,$$

$$\mathbf n\cdot\partial_E\mathbf r=s\,\partial_E\chi-\frac{b}{Pv}.$$

On insertion into (11), the terms $Ps\,\partial_E\chi\,\partial_L\chi$ cancel, and so do the terms $(b/v)\,\partial_L\chi$. What remains is

$$\Omega=\partial_E\chi-\partial_Lt_0. \tag{12}$$

**Matching the two ends.** On the incoming asymptote $\chi=0$ and $t_0=0$ for all $E$ and $L$, so $\Omega=0$. On the outgoing asymptote $\chi=\Theta$.

The incoming line enters the sphere of radius $R$ at the time $-\sqrt{R^2-b^2}/v$. The outgoing line leaves it at $t_0+\sqrt{R^2-b^2}/v$. Comparison with (2) shows that the outgoing $t_0$ is $\Delta t$. Constancy of $\Omega$ now gives $\partial_E\Theta-\partial_L\Delta t=0$, which is (3). ∎

## What each route assumes

| Ingredient | Radial action | Neighbouring trajectories |
|---|---|---|
| Force derived from a potential | Gives the energy integral (1) | Makes $H$ symmetric and the two asymptotic speeds equal |
| Central symmetry | Separates the radial motion and gives (6) | Keeps the motion planar and gives both asymptotes the same $b$ |
| Decay (premise 1) | Makes $W$ and its derivatives converge | Provides uniformly traversed asymptotes on which $\Omega$ can be evaluated |
| Simple turning point (premise 2) | Keeps $G$ positive, so that (9) can be differentiated twice | Ensures that the particle and its neighbours escape |
| Central theorem | Equality of mixed partial derivatives of $W$ | Smooth dependence of solutions on their initial data |

The first route constructs $W$ and does not compare trajectories in time. The second uses neither $W$ nor the integrals (6). It shows that $\Delta t\,dE+\Theta\,dL$ is a closed differential form, so that the local existence of $W$ follows from the Poincaré lemma.

Premise 1 cannot be extended to $V=\kappa/r$ with constant $\kappa\ne0$. For that potential $\mu/p_r-\mu/\bar p_r=\kappa/(2Evr)+O(r^{-2})$. The bracket in (2) then diverges as $[\kappa/(Ev)]\ln R$, and $\Delta t$ does not exist.

## Proof of the corollaries

At fixed $E$, $\partial/\partial b=P\,\partial_L$. At fixed $L$, the impact parameter changes with energy as $\partial_Eb=-b/(2E)$, so

$$\left(\frac{\partial\Theta}{\partial E}\right)_L=\left(\frac{\partial\Theta}{\partial E}\right)_b-\frac{b}{2E}\left(\frac{\partial\Theta}{\partial b}\right)_E .$$

Multiplying by $P$ and using (3) with $P/(2E)=1/v$ gives (4).

As $L\to\infty$ the turning point moves to infinity, and (8) and (10) give $\Delta t=O(r_0^{-\eta})\to0$. Integrating (3) from $L$ to infinity then gives (5).

## Example: As on Si at 5 keV

An arsenic ion ($Z_1$ = 33, $M_1$ = 74.92 amu) with laboratory energy $E_0$ = 5 keV strikes a free silicon atom at rest ($Z_2$ = 14, $M_2$ = 28.09 amu). Then $E=E_0M_2/(M_1+M_2)$ = 1.36 keV and $v$ = 1.13 × 10⁵ m/s. The assumed interaction is the Molière potential with the Firsov screening length,

$$V(r)=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0r}\sum_{i=1}^3A_i\exp\left(-\frac{B_ir}{a}\right),\qquad 
a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\left(\sqrt{Z_1}+\sqrt{Z_2}\right)^{2/3}},$$

where $e$ is the elementary charge and $a_0$ the Bohr radius. The assumed parameters are $A_i$ = 0.35, 0.55, 0.10 and $B_i$ = 0.3, 1.2, 6.0. The screening length is $a$ = 0.105 Å. All values below belong to this model.

The exponential screening satisfies premise 1. Because $dV/dr<0$, the function $p_r^2$ has positive slope everywhere and a single zero, so premise 2 holds for every $L$.

The table follows from (10), with $\Theta$ in radians. The last two columns are computed separately, by central differences of the two integrals with a relative step of 0.0003 in $L$ or $E$, including the change of $r_0$. Their agreement is (3).

| $b$ (Å) | $r_0$ (Å) | $\Theta$ (rad) | $\Delta t$ (fs) | $\partial_L\Delta t$ (1/keV) | $\partial_E\Theta$ (1/keV) |
|---|---|---|---|---|---|
| 0.25 | 0.516 | 1.72 | −0.298 | 0.0495 | 0.0495 |
| 0.5 | 0.650 | 0.854 | −0.253 | 0.0956 | 0.0956 |
| 1.0 | 1.04 | 0.195 | −0.126 | 0.0959 | 0.0959 |
| 1.5 | 1.51 | 0.0414 | −0.0436 | 0.0422 | 0.0422 |

**Sign of the delay.** Each term of $r^2V$ decreases for $r>a/B_1$ = 0.348 Å. The turning point grows with $b$ from its head-on value of 0.464 Å, which already exceeds that radius. Equation (8) then gives $G>1$, and (10) gives $\Delta t<0$. At this energy the collision takes less time than free flight at every impact parameter.

**The variable held fixed.** At $b$ = 1.0 Å the energy derivative of $\Theta$ at fixed $b$ is −0.121 per keV. Its sign is opposite to that of the derivative at fixed $L$ in the table, so $b$ cannot replace $L$ as the fixed variable in (3). With $(\partial\Theta/\partial b)_E$ = −0.593 per Å, equation (4) gives $(\partial\Delta t/\partial b)_E$ = 0.231 fs/Å, equal to $P$ times the tabulated $\partial_L\Delta t$.